**Recovering a film amplitude from two X-ray reflectivities**

The program tests that two scaled kinematic reflectivities \(Y_j=|s_j+F|^2\), with known real substrate strengths \(s_1\neq s_2\), give \(\mathrm{Re}F\) and \(|F|\) and leave the sign of \(\mathrm{Im}F\) open. Here \(F=-iq\int n(z)e^{-iqz}dz\) is the amplitude of the unchanged film density \(n(z)\), and \(q\) is the momentum transfer. The data are built from whole density profiles, while \(F\) is computed separately from the film alone. The program asserts that the two agree, that a numerical search finds two conjugate solutions, that the wave equation approaches the kinematic result at low density, and that the noise formulas match random sampling. It also asserts that an absorbing third strength selects the correct sign and that a film above a sharp interface can be rebuilt from \(\mathrm{Re}F\) over a wide range of \(q\). For the model film on germanium the output gives \(\mathrm{Re}F=-963.0\) and \(|F|=1072.6\) electrons per nm³. At the tested \(q=3\ \mathrm{nm^{-1}}\), refraction in the film accounts for most of the kinematic error; this does not hold at every \(q\). An ignored germanium oxide layer shifts the result noticeably. Counting its germanium in the reference wave restores \(|F|\), but gives the part of \(F\) in phase with that wave instead of \(\mathrm{Re}F\).

## Numerical verification

```python
"""
Result under test: with kinematic X-ray reflectivities R1, R2 at one q,
    Y = R (q^2 / (4 pi r_e))^2 = |s + F|^2,
two known real substrate strengths s1, s2 and an unchanged film amplitude F give
    Re F  = (Y1 - Y2) / (2 (s1 - s2)) - (s1 + s2) / 2
    |F|^2 = (s1 Y2 - s2 Y1) / (s1 - s2) + s1 s2
and leave only the sign of Im F open.
Symbols: z height (nm, up), q momentum transfer (1/nm), r_e classical electron
radius (nm), F = -i q Integral n_film(z) exp(-i q z) dz (electrons/nm^3),
s = substrate electron density times its interface factor w = exp(-q^2 sigma^2/2).
Time factor exp(-i omega t): absorption makes a density n' - i n''.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import root
from scipy.special import erfc

r_e = const.physical_constants["classical electron radius"][0] * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
assert abs(const.alpha**2 * bohr / r_e - 1) < 1e-7

# Model inputs: alumina film, silica cap, germanium substrate
q, sigma = 3.0, 0.30
n_film, d_film = 900.0, 5.0
n_cap, d_cap = 660.0, 2.0
ge_atoms = 44.0
z_eff = np.array([31.0, 26.0])
f_abs = np.array([0.9, 0.5])
energy = np.array([8000.0, 11100.0])
z_third, f_abs_third = 27.0, 4.0

z = np.linspace(-11.0, 11.0, 4401)
h = z[1] - z[0]
z_mid = 0.5 * (z[1:] + z[:-1])


def below(x, edge):
    """Blurred step: one below the edge, zero above it."""
    return 0.5 * erfc((x - edge) / (np.sqrt(2) * sigma))


def film_density(x, base=0.0):
    top1, top2 = base + d_film, base + d_film + d_cap
    return (n_film * (below(x, top1) - below(x, base))
            + n_cap * (below(x, top2) - below(x, top1)))


def born_amplitude(profile):
    """Scaled Born amplitude of a whole density profile, from its steps."""
    return -np.sum(np.diff(profile) * np.exp(-1j * q * z_mid))


def film_amplitude(profile):
    """Definition of F by quadrature over the film density."""
    return -1j * q * np.trapezoid(profile * np.exp(-1j * q * z), z) \
        if hasattr(np, "trapezoid") else \
        -1j * q * np.trapz(profile * np.exp(-1j * q * z), z)


def wave_intensity(density):
    """Scaled reflectivity from the wave equation in thin slices."""
    k = np.sqrt(q**2 / 4 - 4 * np.pi * r_e * density + 0j)
    assert np.all(k.imag >= 0)
    step = 4 * np.pi * r_e * (density[:-1] - density[1:]) / (k[:-1] + k[1:])**2
    phase = np.exp(2j * k[:-1] * h)
    refl = 0j
    for r, p in zip(step, phase):
        refl = (r + refl * p) / (1 + r * refl * p)
    return abs(refl)**2 * (q**2 / (4 * np.pi * r_e))**2


def recover(y, s):
    """Real part and squared modulus of F from two scaled intensities."""
    gap = s[0] - s[1]
    real = (y[0] - y[1]) / (2 * gap) - (s[0] + s[1]) / 2
    mod2 = (s[0] * y[1] - s[1] * y[0]) / gap + s[0] * s[1]
    return real, mod2


# Main recovery: data from the whole profile, F from the film alone
w = np.exp(-q**2 * sigma**2 / 2)
density_sub = ge_atoms * z_eff
s = density_sub * w
film = film_density(z)
F = film_amplitude(film)
F_layers = w * (-n_film + (n_film - n_cap) * np.exp(-1j * q * d_film)
                + n_cap * np.exp(-1j * q * (d_film + d_cap)))
assert abs(F - F_layers) < 1e-6 * abs(F)
Y = np.array([abs(born_amplitude(N * below(z, 0) + film))**2
              for N in density_sub])
R = Y * (4 * np.pi * r_e / q**2)**2
real, mod2 = recover(Y, s)
imag = np.sqrt(mod2 - real**2)
assert abs(real - F.real) < 2e-4 * abs(F)
assert abs(np.sqrt(mod2) - abs(F)) < 2e-4 * abs(F)
assert abs(imag - abs(F.imag)) < 5e-4 * abs(F)

# The wave equation must approach the Born result linearly in the density
deviation = []
for scale in (0.1, 0.01):
    whole = density_sub[0] * below(z_mid, 0) + film_density(z_mid)
    deviation.append(wave_intensity(scale * whole) / scale**2 / Y[0] - 1)
assert abs(deviation[1]) < 5e-3
assert 8 < deviation[0] / deviation[1] < 12

# Blind numerical search: exactly two solutions, conjugate to each other
rng = np.random.default_rng(7)
unit = 1000.0


def mismatch(v):
    return [((s[j] / unit + v[0])**2 + v[1]**2) - Y[j] / unit**2
            for j in (0, 1)]


found = []
for start in rng.uniform(-3, 3, size=(60, 2)):
    sol = root(mismatch, start)
    if sol.success and np.max(np.abs(mismatch(sol.x))) < 1e-9:
        value = unit * complex(*sol.x)
        if all(abs(value - old) > 1e-2 for old in found):
            found.append(value)
assert len(found) == 2
assert abs(found[0] - np.conj(found[1])) < 1e-2
assert min(abs(v - F) for v in found) < 1e-3 * abs(F)

# The negative mirror film has amplitude F* and the same data at any real s
mirror = -film[::-1]
assert abs(film_amplitude(mirror) - np.conj(F)) < 1e-6 * abs(F)
for N in (300.0, 1144.0, 2500.0):
    a = abs(born_amplitude(N * below(z, 0) + film))**2
    b = abs(born_amplitude(N * below(z, 0) + mirror))**2
    assert abs(a - b) < 1e-4 * a

# All q together: real part alone rebuilds a film known to lie above z = 0
length = 7.0
x = np.linspace(0, length, 701)
smooth = 900 * np.sin(np.pi * x / length)**2 * (1 + 0.5 * x / length)
q_all = np.arange(1, 2001) * 0.02
F_all = -1j * q_all * (np.exp(-1j * np.outer(q_all, x)) @ smooth) * (x[1] - x[0])
y_all = [abs(N + F_all)**2 for N in density_sub]
real_all, _ = recover(y_all, density_sub)
x_test = np.array([1.0, 2.5, 4.0, 6.0])
rebuilt = -(2 / np.pi) * 0.02 * (np.sin(np.outer(x_test, q_all))
                                 @ (real_all / q_all))
sine_error = np.max(np.abs(rebuilt - np.interp(x_test, x, smooth)))
assert sine_error < 2e-3 * smooth.max()

# Noise: linear propagation against random sampling
noise = 0.005
dY = noise * Y
gap = s[0] - s[1]
err_real = np.hypot(dY[0], dY[1]) / (2 * abs(gap))
err_mod = np.hypot(s[0] * dY[1], s[1] * dY[0]) / abs(gap) / (2 * abs(F))
err_imag = np.hypot((s[0] + real) * dY[1], (s[1] + real) * dY[0]) \
    / (2 * imag * abs(gap))
sample = Y[:, None] * (1 + noise * rng.standard_normal((2, 200000)))
r_s, m_s = recover(sample, s)
for predicted, drawn in ((err_real, r_s), (err_mod, np.sqrt(m_s)),
                         (err_imag, np.sqrt(m_s - r_s**2))):
    assert abs(np.std(drawn) / predicted - 1) < 0.03

# A third, absorbing strength selects the sign
N3 = ge_atoms * (z_third - 1j * f_abs_third)
candidates = [complex(real, sign * imag) for sign in (1, -1)]
Y3_pred = [abs(N3 * w + c)**2 for c in candidates]
Y3_born = abs(born_amplitude(N3 * below(z, 0) + film))**2
Y3_wave = wave_intensity(N3 * below(z_mid, 0) + film_density(z_mid))
for data in (Y3_born, Y3_wave):
    chosen = candidates[int(np.argmin([abs(data - p) for p in Y3_pred]))]
    assert np.sign(chosen.imag) == np.sign(F.imag)
Y3_mirror = abs(born_amplitude(N3 * below(z, 0) + mirror))**2
split = -4 * ge_atoms * f_abs_third * w * F.imag
assert abs((Y3_born - Y3_mirror) / split - 1) < 1e-3

# Neglected effects, each read with the simple formulas
effects = {}
y_wave = [wave_intensity(N * below(z_mid, 0) + film_density(z_mid))
          for N in density_sub]
effects["full wave equation"] = recover(y_wave, s)
y_abs = [abs(born_amplitude(ge_atoms * (a - 1j * b) * below(z, 0) + film))**2
         for a, b in zip(z_eff, f_abs)]
effects["substrate absorption"] = recover(y_abs, s)
y_str = [Y[0], abs(born_amplitude(ge_atoms * (z_eff[1] - 0.5) * below(z, 0)
                                  + film))**2]
effects["strength 2 lower by 0.5 e/atom"] = recover(y_str, s)
w_wrong = np.exp(-q**2 * (1.1 * sigma)**2 / 2)
effects["width assumed 10% too large"] = recover(Y, density_sub * w_wrong)
effects["intensity 1 scaled up 1%"] = recover([1.01 * Y[0], Y[1]], s)
shift = 4.0
y_disp = [abs(born_amplitude(density_sub[0] * below(z, 0)
                             + film * (1 + shift / n_film)))**2, Y[1]]
effects["film denser by 4 e/nm^3 in beam 1"] = recover(y_disp, s)

# Germanium-bearing interface oxide (rough: 21 GeO2 units per nm^3)
ox_thick, ox_units = 0.3, 21.0
ge_profile = (ge_atoms - ox_units) * below(z, 0) + ox_units * below(z, ox_thick)
rest = (16 * ox_units * (below(z, ox_thick) - below(z, 0))
        + film_density(z, ox_thick))
F_ox = film_amplitude(rest)
y_ox = [abs(born_amplitude(a * ge_profile + rest))**2 for a in z_eff]
effects["0.3 nm Ge oxide ignored"] = recover(y_ox, s)
G = born_amplitude(ge_profile)
real_ox, mod2_ox = recover(y_ox, z_eff * abs(G))
rotated = F_ox * np.exp(-1j * np.angle(G))
assert abs(real_ox - rotated.real) < 5e-4 * abs(F_ox)
assert abs(np.sqrt(mod2_ox) - abs(F_ox)) < 5e-4 * abs(F_ox)

# Does refraction inside the film explain most of the Born error at this q?
q_in = [np.sqrt(q**2 - 16 * np.pi * r_e * n) for n in (n_film, n_cap)]
phi1 = q_in[0] * d_film
phi2 = phi1 + q_in[1] * d_cap
F_refr = w * (-n_film + (n_film - n_cap) * np.exp(-1j * phi1)
              + n_cap * np.exp(-1j * phi2))
real_w, mod2_w = effects["full wave equation"]
assert mod2_w > real_w**2
F_wave = complex(real_w, np.sign(F.imag) * np.sqrt(mod2_w - real_w**2))
assert abs(F_wave - F_refr) < 0.5 * abs(F_wave - F)

spacing = (8 / ge_atoms)**(1 / 3) / 4
plane_factor = (q * spacing / 2) / np.sin(q * spacing / 2)
q_crit = np.sqrt(16 * np.pi * r_e * density_sub[0])
wavelength = const.h * const.c / (const.e * energy) * 1e9
angle = np.degrees(np.arcsin(q * wavelength / (4 * np.pi)))

print(f"q = {q:.2f} 1/nm, interface width sigma = {sigma:.2f} nm, w = {w:.5f}")
print(f"alumina: {n_film:.0f} e/nm^3, {d_film:.1f} nm thick")
print(f"silica cap: {n_cap:.0f} e/nm^3, {d_cap:.1f} nm thick")
print(f"germanium: {ge_atoms:.0f} atoms/nm^3")
print(f"classical electron radius = {r_e:.5e} nm")
for j in (0, 1):
    print(f"beam {j+1}: {energy[j]:.0f} eV, grazing angle {angle[j]:.3f} deg")
    print(f"  effective electrons per Ge {z_eff[j]:.1f}, absorptive {f_abs[j]:.1f}")
    print(f"  N = {density_sub[j]:.1f} e/nm^3, s = {s[j]:.3f} e/nm^3")
    print(f"  R = {R[j]:.5e}, Y = {Y[j]:.1f} e^2/nm^6")
print(f"critical q of substrate, beam 1 = {q_crit:.3f} 1/nm")
print(f"F from film density = {F.real:.2f} {F.imag:+.2f} i e/nm^3")
print(f"recovered Re F = {real:.2f} e/nm^3")
print(f"recovered |F|^2 = {mod2:.1f} e^2/nm^6, |F| = {np.sqrt(mod2):.2f} e/nm^3")
print(f"recovered |Im F| = {imag:.2f} e/nm^3")
print(f"atomic units: Re F = {real*bohr**3:.5f}, |F| = "
      f"{np.sqrt(mod2)*bohr**3:.5f} e/bohr^3")
print(f"solutions found by blind search = {len(found)}")
print(f"noise {100*noise:.1f}% per intensity: errors in e/nm^3")
print(f"  Re F {err_real:.2f}, |F| {err_mod:.2f}, |Im F| {err_imag:.2f}")
print(f"third beam: {z_third:.0f} electrons, absorptive {f_abs_third:.1f} per Ge")
print(f"  Y if Im F > 0: {Y3_pred[0]:.0f}, if Im F < 0: {Y3_pred[1]:.0f} e^2/nm^6")
print(f"  Y Born data: {Y3_born:.0f}, wave equation: {Y3_wave:.0f} e^2/nm^6")
print(f"sine rebuild of smooth test film: largest error {sine_error:.3f} e/nm^3")
print(f"  peak density of that film {smooth.max():.1f} e/nm^3")
print("neglected effects: Re F, |F| (e/nm^3), (Im F)^2 (e^2/nm^6)")
for name, (a, m) in effects.items():
    assert m > 0
    print(f"  {name}: {a:.1f}, {np.sqrt(m):.1f}, {m-a*a:.0f}")
print(f"F with refraction in film = {F_refr.real:.1f} {F_refr.imag:+.1f} i e/nm^3")
print(f"distance of wave result: from F {abs(F_wave-F):.1f}, "
      f"from refracted F {abs(F_wave-F_refr):.1f} e/nm^3")
print(f"oxide case, true F = {F_ox.real:.1f} {F_ox.imag:+.1f} i e/nm^3")
print(f"  |G| = {abs(G):.3f} atoms/nm^3, arg G = {np.angle(G):.4f} rad")
print(f"  oxide Ge counted: rotated Re F {real_ox:.1f}, "
      f"|F| {np.sqrt(mod2_ox):.1f} e/nm^3")
print(f"lattice planes {spacing:.4f} nm apart: substrate factor {plane_factor:.5f}")
print("no test failed")
```

Printed output:

```
q = 3.00 1/nm, interface width sigma = 0.30 nm, w = 0.66698
alumina: 900 e/nm^3, 5.0 nm thick
silica cap: 660 e/nm^3, 2.0 nm thick
germanium: 44 atoms/nm^3
classical electron radius = 2.81794e-06 nm
beam 1: 8000 eV, grazing angle 2.120 deg
  effective electrons per Ge 31.0, absorptive 0.9
  N = 1364.0 e/nm^3, s = 909.756 e/nm^3
  R = 3.49850e-06, Y = 225986.8 e^2/nm^6
beam 2: 11100 eV, grazing angle 1.528 deg
  effective electrons per Ge 26.0, absorptive 0.5
  N = 1144.0 e/nm^3, s = 763.021 e/nm^3
  R = 4.07370e-06, Y = 263142.3 e^2/nm^6
critical q of substrate, beam 1 = 0.440 1/nm
F from film density = -963.00 -472.39 i e/nm^3
recovered Re F = -963.00 e/nm^3
recovered |F|^2 = 1150514.3 e^2/nm^6, |F| = 1072.62 e/nm^3
recovered |Im F| = 472.39 e/nm^3
atomic units: Re F = -0.14270, |F| = 0.15895 e/bohr^3
solutions found by blind search = 2
noise 0.5% per intensity: errors in e/nm^3
  Re F 5.91, |F| 4.69, |Im F| 1.71
third beam: 27 electrons, absorptive 4.0 per Ge
  Y if Im F > 0: 155140, if Im F < 0: 376952 e^2/nm^6
  Y Born data: 376951, wave equation: 420538 e^2/nm^6
sine rebuild of smooth test film: largest error 0.002 e/nm^3
  peak density of that film 1129.5 e/nm^3
neglected effects: Re F, |F| (e/nm^3), (Im F)^2 (e^2/nm^6)
  full wave equation: -897.6, 1037.1, 269837
  substrate absorption: -923.6, 1050.9, 251447
  strength 2 lower by 0.5 e/atom: -983.7, 1090.1, 220515
  width assumed 10% too large: -906.0, 1020.8, 221022
  intensity 1 scaled up 1%: -955.3, 1067.1, 226173
  film denser by 4 e/nm^3 in beam 1: -954.6, 1066.6, 226437
  0.3 nm Ge oxide ignored: -1127.7, 1149.8, 50371
F with refraction in film = -898.3 -514.4 i e/nm^3
distance of wave result: from F 80.6, from refracted F 5.1 e/nm^3
oxide case, true F = -1053.4 +285.2 i e/nm^3
  |G| = 26.432 atoms/nm^3, arg G = -0.4280 rad
  oxide Ge counted: rotated Re F -1076.8, |F| 1091.3 e/nm^3
lattice planes 0.1416 nm apart: substrate factor 1.00756
no test failed
```
